# Transition energy and electron-hole overlap in a polar quantum well: verification in Python

```python
"""Polar quantum well with hard walls at z = 0 and z = L in a uniform field F.

Electron potential energy: +e F z.  Hole potential energy: -e F z.
Transition energy E = gap + electron energy + hole energy.
Overlap S = integral of the two normalized ground-state envelopes.
Results under test, for wide wells:
  E -> gap - e F L + s e F (le + lh)
  S -> sqrt(le lh)/c * Ai(D/c) / Ai'(-s)^2
where l = (hbar^2/(2 m e F))^(1/3) for each carrier, -s is the first zero
of Ai, c^3 = le^3 + lh^3 and D = L - s (le + lh).
The slope of E tends to -e F; the decay rate of S^2 keeps growing with L.
Energies are in eV and lengths in nm throughout the calculation.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import airy, ai_zeros

GAP = 3.5
MASS_E, MASS_H = 0.2, 1.0
FIELD_SI = 1.0e8                       # V/m, equal to 1 MV/cm
FORCE = FIELD_SI * 1e-9                # e F in eV/nm
KIN0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2

zero, _, _, slope_at_zero = ai_zeros(1)
s = -zero[0]
aip = slope_at_zero[0]
le = (KIN0 / MASS_E / FORCE) ** (1 / 3)
lh = (KIN0 / MASS_H / FORCE) ** (1 / 3)
c = (le**3 + lh**3) ** (1 / 3)


def ground_state(mass, width, force, intervals=2000):
    """Lowest state for potential force*z by three-point differences."""
    h = width / intervals
    z = h * np.arange(1, intervals)
    kin = KIN0 / mass / h**2
    diagonal = 2 * kin + force * z
    off = -kin * np.ones(intervals - 2)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    phi = vector[:, 0] / np.sqrt(h)
    return energy[0], phi * np.sign(phi.sum()), h


def transition(width, force=FORCE, intervals=2000):
    """Transition energy, overlap and far-wall force from both carriers."""
    ee, fe, h = ground_state(MASS_E, width, force, intervals)
    eh, fh, _ = ground_state(MASS_H, width, -force, intervals)
    wall = KIN0 / MASS_E * (fe[-1] / h)**2 + KIN0 / MASS_H * (fh[0] / h)**2
    return GAP + ee + eh, h * np.dot(fe, fh), wall


def local_rates(width, step=0.05):
    """dE/dL and -d ln(S^2)/dL by central differences."""
    ep, sp, _ = transition(width + step)
    em, sm, _ = transition(width - step)
    return (ep - em) / (2 * step), -np.log(sp**2 / sm**2) / (2 * step)


def energy_line(width):
    return GAP - FORCE * width + s * FORCE * (le + lh)


def overlap_formula(width):
    x = (width - s * (le + lh)) / c
    return np.sqrt(le * lh) / c * airy(x)[0] / aip**2


def decay_formula(width):
    ai, aiprime, _, _ = airy((width - s * (le + lh)) / c)
    return -2 * aiprime / ai / c


widths = np.arange(1, 15)
energy, overlap, slope, decay = {}, {}, {}, {}
for L in widths:
    energy[L], overlap[L], _ = transition(float(L))
    slope[L], decay[L] = local_rates(float(L))

# Grid convergence at a wide well.
fine_energy, fine_overlap, _ = transition(12.0, intervals=4000)
assert abs(fine_energy - energy[12]) < 1e-5
assert abs(fine_overlap / overlap[12] - 1) < 1e-3

# Exact wall formula: slope from energies against slope from envelopes.
for L in (3, 4, 6):
    wall_force = transition(float(L))[2]
    excess = -slope[L] - FORCE
    assert excess > 0
    assert abs(excess / wall_force - 1) < 0.01

# Small excess slope predicted by the Airy functions.
predicted_excess = sum(
    FORCE / (np.pi * aip * airy(6.0 / length - s)[2])**2
    for length in (le, lh))
computed_excess = -slope[6] - FORCE
assert abs(computed_excess / predicted_excess - 1) < 0.05

# Straight line for wide wells, and its failure for a narrow one.
for L in range(8, 15):
    assert abs(energy[L] - energy_line(L)) < 2e-5
    assert abs(slope[L] / FORCE + 1) < 1e-3
assert abs(slope[2] / FORCE + 1) > 0.5

# Airy convolution over the whole line, by direct summation.
L_test = 10.0
z_line = np.linspace(-15.0, L_test + 15.0, 40001)
product = airy(z_line / le - s)[0] * airy((L_test - z_line) / lh - s)[0]
direct = product.sum() * (z_line[1] - z_line[0])
closed = le * lh / c * airy((L_test - s * (le + lh)) / c)[0]
assert abs(direct / closed - 1) < 1e-8

# Overlap of the numerical states against the wide-well formula.
for L in range(8, 15):
    assert abs(overlap[L] / overlap_formula(L) - 1) < 0.03
for L in (12, 13, 14):
    assert abs(overlap[L] / overlap_formula(L) - 1) < 0.005
assert abs(decay[12] / decay_formula(12) - 1) < 0.01

# Faster than exponential: the decay rate grows at every computed width.
assert np.all(np.diff([decay[L] for L in widths]) > 0)
log_s2 = np.array([np.log(overlap[L]**2) for L in widths])
assert np.all(np.diff(log_s2, 2) < 0)
x_grid = np.linspace(0, 8, 161)
ai_grid, aip_grid, _, _ = airy(x_grid)
assert np.all((aip_grid / ai_grid)**2 > x_grid)

# Without a field the two envelopes coincide at every width.
zero_field = [transition(float(L), force=0.0)[1] for L in (2, 8, 14)]
assert np.max(np.abs(np.array(zero_field) - 1)) < 1e-8

tangent = overlap[6]**2 * np.exp(-decay[6] * 6.0)
assert overlap[12]**2 < tangent

print(f"Field F = {FIELD_SI:.3e} V/m; eF = {FORCE:.4f} eV/nm")
print(f"Gap = {GAP:.2f} eV")
print(f"Electron, hole mass = {MASS_E:.1f}, {MASS_H:.1f} m0")
print(f"hbar^2/(2 m0) = {KIN0:.6f} eV nm^2")
print(f"First Airy zero: s = {s:.6f}; Ai'(-s) = {aip:.6f}")
print(f"Airy lengths le, lh, c = {le:.4f}, {lh:.4f}, {c:.4f} nm")
print(f"Electron Airy energy = {s * FORCE * le:.5f} eV")
print(f"Hole Airy energy = {s * FORCE * lh:.5f} eV")
print(f"Sum s(le+lh) = {s * (le + lh):.4f} nm")
print(f"Line at L=0: {energy_line(0):.5f} eV")
print(f"Line reaches E=0 at L = {energy_line(0) / FORCE:.2f} nm")
print("Energies: L(nm)  E(eV)  line(eV)  dE/dL(eV/nm)")
for L in widths:
    print(f"{L:3d}  {energy[L]:.5f}  {energy_line(L):.5f}  {slope[L]:.5f}")
print("Overlap: L(nm)  S^2  formula S^2  decay rate(1/nm)")
for L in widths:
    formula = f"{overlap_formula(L)**2:.4e}" if L >= 5 else "not used"
    print(f"{L:3d}  {overlap[L]**2:.4e}  {formula}  {decay[L]:.4f}")
print(f"Decay-rate formula at 12 nm = {decay_formula(12):.4f} 1/nm")
print(f"Excess slope at 6 nm, computed = {computed_excess:.4e} eV/nm")
print(f"Excess slope at 6 nm, formula = {predicted_excess:.4e} eV/nm")
print(f"Energy drop from 8 to 12 nm = {energy[8] - energy[12]:.5f} eV")
print(f"S^2 ratio, 8 nm to 12 nm = {(overlap[8] / overlap[12])**2:.4e}")
print(f"Exponential tangent from 6 nm, at 12 nm: S^2 = {tangent:.4e}")
print(f"Tangent / true S^2 at 12 nm = {tangent / overlap[12]**2:.2f}")
print(f"Photon wavelength at 6 nm width = "
      f"{const.h * const.c / (energy[6] * const.e) * 1e9:.1f} nm")
print("verified")
```

Running it gives:

```
Field F = 1.000e+08 V/m; eF = 0.1000 eV/nm
Gap = 3.50 eV
Electron, hole mass = 0.2, 1.0 m0
hbar^2/(2 m0) = 0.038100 eV nm^2
First Airy zero: s = 2.338107; Ai'(-s) = 0.701211
Airy lengths le, lh, c = 1.2396, 0.7249, 1.3173 nm
Electron Airy energy = 0.28984 eV
Hole Airy energy = 0.16950 eV
Sum s(le+lh) = 4.5934 nm
Line at L=0: 3.95934 eV
Line reaches E=0 at L = 39.59 nm
Energies: L(nm)  E(eV)  line(eV)  dE/dL(eV/nm)
  1  5.75583  3.85934  -4.53639
  2  4.05856  3.75934  -0.57562
  3  3.72464  3.65934  -0.19876
  4  3.57260  3.55934  -0.12280
  5  3.46132  3.45934  -0.10416
  6  3.35954  3.35934  -0.10049
  7  3.25936  3.25934  -0.10004
  8  3.15934  3.15934  -0.10000
  9  3.05934  3.05934  -0.10000
 10  2.95934  2.95934  -0.10000
 11  2.85934  2.85934  -0.10000
 12  2.75934  2.75934  -0.10000
 13  2.65934  2.65934  -0.10000
 14  2.55934  2.55934  -0.10000
Overlap: L(nm)  S^2  formula S^2  decay rate(1/nm)
  1  9.9963e-01  not used  0.0022
  2  9.7719e-01  not used  0.0681
  3  7.9849e-01  not used  0.3852
  4  4.3242e-01  not used  0.8414
  5  1.4791e-01  1.6399e-01  1.3098
  6  3.1400e-02  3.3373e-02  1.7846
  7  4.2502e-03  4.3812e-03  2.2037
  8  3.9063e-04  3.9672e-04  2.5615
  9  2.5692e-05  2.5905e-05  2.8758
 10  1.2539e-06  1.2597e-06  3.1596
 11  4.6627e-08  4.6749e-08  3.4207
 12  1.3479e-09  1.3500e-09  3.6638
 13  3.0790e-11  3.0817e-11  3.8922
 14  5.6328e-13  5.6355e-13  4.1083
Decay-rate formula at 12 nm = 3.6646 1/nm
Excess slope at 6 nm, computed = 4.9327e-04 eV/nm
Excess slope at 6 nm, formula = 4.8767e-04 eV/nm
Energy drop from 8 to 12 nm = 0.40000 eV
S^2 ratio, 8 nm to 12 nm = 2.8980e+05
Exponential tangent from 6 nm, at 12 nm: S^2 = 7.0272e-07
Tangent / true S^2 at 12 nm = 521.34
Photon wavelength at 6 nm width = 369.1 nm
verified
```
